# TR-BDF2: Amplification Factor, L-Stability and the Shared Jacobian Coefficient: a numerical check

```python
"""TR-BDF2 for y' = f(y): trapezoidal stage to fraction g of the step h, then
a BDF2 stage to the full step. Result under test, with z = h*lambda:
  R(z) = [2(2-g) + (1+(1-g)^2) z] / [(2-g z)(2-g-(1-g) z)],
L-stable for 0 < g < 1; both stages have the same coefficient of h*Jacobian
only at g = 2-sqrt(2). The example is dielectric relaxation in an n-type layer
with rough 4H-SiC parameters. Field E, current density J, conductivity sigma.
"""
import numpy as np
import sympy as sp
from scipy import constants as pc
from scipy.integrate import solve_ivp
from scipy.linalg import lu_factor, lu_solve
from scipy.optimize import brentq, minimize_scalar

# ---------- symbolic derivation from the interpolating quadratic ----------
g = sp.symbols("g", positive=True)
w = sp.symbols("w", real=True)
z, s, y0, ym, y1, slope = sp.symbols("z s y0 ym y1 slope")
quadratic = (y0*(s-g)*(s-1)/g + ym*s*(s-1)/(g*(g-1))
             + y1*s*(s-g)/(1-g))
end_slope = sp.diff(quadratic, s).subs(s, 1)
bdf_solution = sp.solve(sp.Eq(end_slope, slope), y1)[0]
bdf_coefficient = sp.simplify(sp.diff(bdf_solution, slope))
assert sp.simplify(bdf_coefficient - (1-g)/(2-g)) == 0
middle = sp.solve(sp.Eq(ym, 1 + g*z/2*(1+ym)), ym)[0]
R_derived = sp.solve(sp.Eq(end_slope.subs({y0: 1, ym: middle}), z*y1), y1)[0]
R_formula = (2*(2-g) + (1+(1-g)**2)*z)/((2-g*z)*(2-g-(1-g)*z))
assert sp.simplify(R_derived - R_formula) == 0

numerator, denominator = sp.fraction(sp.cancel(R_derived))
scale = 2*(2-g)/numerator.subs(z, 0)
axis_gap = scale**2*(
    denominator.subs(z, sp.I*w)*denominator.subs(z, -sp.I*w)
    - numerator.subs(z, sp.I*w)*numerator.subs(z, -sp.I*w))
assert sp.simplify(axis_gap - g**2*(1-g)**2*w**4) == 0

roots = sp.solve(sp.Eq(g/2, bdf_coefficient), g)
inside = [r for r in roots if 0 < float(r) < 1]
assert len(inside) == 1 and sp.simplify(inside[0] - 2 + sp.sqrt(2)) == 0
best = float(inside[0])
shared = best/2

assert sp.simplify(sp.diff(R_derived, z, 2).subs(z, 0) - 1) == 0
error_constant = sp.simplify(
    sp.diff(R_derived, z, 3).subs(z, 0)/6 - sp.Rational(1, 6))
assert sp.simplify(error_constant - (3*g**2-4*g+2)/(12*(2-g))) == 0
error_function = sp.lambdify(g, error_constant, "numpy")
error_minimum = minimize_scalar(error_function, bounds=(0.01, 0.99),
                                method="bounded", options={"xatol": 1e-9})
assert abs(error_minimum.x - best) < 1e-5
C_best = float(error_function(best))


# ---------- numerical stages ----------
def bdf2_weights(fraction):
    """Weights of old, middle and new values in h times the end slope."""
    return ((1-fraction)/fraction, -1/(fraction*(1-fraction)),
            (2-fraction)/(1-fraction))


def amplification(hl, fraction):
    """Carry out both stages for the linear test equation."""
    w_old, w_mid, w_new = bdf2_weights(fraction)
    mid = (1+fraction*hl/2)/(1-fraction*hl/2)
    return (-w_mid*mid - w_old)/(w_new-hl)


def trapezoid_factor(hl):
    return (1+hl/2)/(1-hl/2)


real_part = -np.r_[0, np.logspace(-3, 6, 91)]
imag_part = np.r_[0, np.logspace(-3, 6, 91)]
half_plane = real_part[:, None] + 1j*imag_part[None, :]
largest = max(np.abs(amplification(half_plane, fr)).max()
              for fr in (0.05, 0.25, 0.5, best, 0.75, 0.95))
assert largest <= 1+1e-12
outside_growth = abs(amplification(-3.99, 1.2))
assert outside_growth > 1
tail = 2+2*np.sqrt(2)
for far in (-1e7, 1e7j, -1e7+1e7j):
    assert abs(far*amplification(far, best) - tail) < 1e-4
sign_change = brentq(lambda x: amplification(x, best), -5, -1)
lowest = minimize_scalar(lambda x: amplification(x, best), bounds=(-30, -1),
                         method="bounded", options={"xatol": 1e-9})
assert abs(sign_change + 1 + np.sqrt(2)) < 1e-9
assert abs(lowest.fun + (np.sqrt(2)-1)/2) < 1e-9


def trapezoid_residual(y, old, step, fraction, rhs):
    return y - old - fraction*step/2*(rhs(old)+rhs(y))


def bdf2_residual(y, mid, old, step, fraction, rhs):
    w_old, w_mid, w_new = bdf2_weights(fraction)
    return y + (w_mid*mid + w_old*old - step*rhs(y))/w_new


def solve_stage(residual, guess, factors):
    y = guess.copy()
    for count in range(1, 201):
        change = lu_solve(factors, residual(y))
        y = y-change
        if np.max(np.abs(change)) < 1e-12:
            return y, count
    raise RuntimeError("stage iteration did not converge")


def nonlinear_step(rhs, jacobian, old, step, fraction):
    """One factorization, made for the first stage, serves both stages."""
    factors = lu_factor(np.eye(len(old)) - fraction*step/2*jacobian(old))
    mid, _ = solve_stage(
        lambda y: trapezoid_residual(y, old, step, fraction, rhs), old, factors)
    return solve_stage(
        lambda y: bdf2_residual(y, mid, old, step, fraction, rhs), mid, factors)


# Local error on y' = -y^2, whose solution from y(0)=1 is 1/(1+t).
small = 1e-3
one_step, _ = nonlinear_step(lambda y: -y**2, lambda y: np.diag(-2*y),
                             np.array([1.0]), small, best)
C_measured = (one_step[0] - 1/(1+small))/(-6*small**3)
assert abs(C_measured/C_best - 1) < 0.02

# ---------- nonlinear drift-diffusion layer, dimensionless ----------
nodes, length, current = 41, 10.0, 0.5
x = np.linspace(0, length, nodes)
dx = x[1]-x[0]
offset = (x-length/2)/1.5
doping = 1 - 0.5*np.exp(-offset**2)
doping_slope = offset/1.5*np.exp(-offset**2)
first = (np.diag(np.ones(nodes-1), 1) - np.diag(np.ones(nodes-1), -1))/(2*dx)
first[0] = first[-1] = 0
second = (np.diag(np.ones(nodes-1), 1) + np.diag(np.ones(nodes-1), -1)
          - 2*np.eye(nodes))/dx**2
second[0, 1] = second[-1, -2] = 2/dx**2


def device_rhs(e):
    return current - (doping-first@e)*e - doping_slope + second@e


def device_jacobian(e):
    return -np.diag(doping-first@e) + e[:, None]*first + second


def complex_step_jacobian(function, at):
    tiny = 1e-30
    return np.array([np.imag(function(at+1j*tiny*unit))/tiny
                     for unit in np.eye(len(at))]).T


trial = 0.3+0.1*np.cos(x)
assert np.allclose(complex_step_jacobian(device_rhs, trial),
                   device_jacobian(trial), atol=1e-11)


def stage_mismatch(fraction):
    old = np.zeros(nodes)
    a = complex_step_jacobian(
        lambda y: trapezoid_residual(y, old, 1.0, fraction, device_rhs), trial)
    b = complex_step_jacobian(
        lambda y: bdf2_residual(y, old, old, 1.0, fraction, device_rhs), trial)
    return np.max(np.abs(a-b))


mismatch_best, mismatch_half = stage_mismatch(best), stage_mismatch(0.5)
assert mismatch_best < 1e-11 and mismatch_half > 0.1

J0, long_step = device_jacobian(np.zeros(nodes)), 1000.0
first_matrix = np.eye(nodes) - 0.25*long_step*J0
second_matrix = np.eye(nodes) - long_step*J0/bdf2_weights(0.5)[2]
contraction = np.max(np.abs(np.linalg.eigvals(
    np.eye(nodes) - np.linalg.solve(first_matrix, second_matrix))))
assert abs(contraction - 1/3) < 1e-3


def device_run(steps, end, fraction):
    e, iterations = np.zeros(nodes), 0
    for _ in range(steps):
        e, count = nonlinear_step(device_rhs, device_jacobian, e,
                                  end/steps, fraction)
        iterations += count
    return e, iterations


reference = solve_ivp(lambda t, e: device_rhs(e), (0, 2), np.zeros(nodes),
                      method="Radau", jac=lambda t, e: device_jacobian(e),
                      rtol=1e-10, atol=1e-12)
assert reference.success
errors = [np.max(np.abs(device_run(m, 2.0, best)[0]-reference.y[:, -1]))
          for m in (100, 200, 400)]
order = np.log2(errors[1]/errors[2])
assert abs(order-2) < 0.1
count_best = device_run(10, 10.0, best)[1]
count_half = device_run(10, 10.0, 0.5)[1]
assert count_best < count_half

# ---------- current step in a 4H-SiC-like layer ----------
eps_r, mobility, donors = 9.7, 900.0, 1e16       # -, cm2/Vs, cm^-3
J_on, step_ps, temperature = 100.0, 100.0, 300.0  # A/cm2, ps, K
sigma = pc.e*mobility*donors                      # S/cm
tau = eps_r*pc.epsilon_0/100/sigma*1e12           # ps
E_final = J_on/sigma                              # V/cm
z_device = -step_ps/tau


def trap_field(E, dt, drive_old, drive_new):
    return (E+dt/(2*tau)*(drive_old-E+drive_new))/(1+dt/(2*tau))


def trbdf2_field(E, dt, drive):
    w_old, w_mid, w_new = bdf2_weights(best)
    mid = trap_field(E, best*dt, drive, drive)
    return mid, (-w_mid*mid-w_old*E+dt/tau*drive)/(w_new+dt/tau)


trap_path, tr_path, mid_path = [0.0], [0.0], []
for _ in range(10):
    trap_path.append(trap_field(trap_path[-1], step_ps, E_final, E_final))
    mid, new = trbdf2_field(tr_path[-1], step_ps, E_final)
    mid_path.append(mid)
    tr_path.append(new)
R_value = float(R_formula.subs({g: best, z: z_device}))
T_value = trapezoid_factor(z_device)
powers = np.arange(11)
assert np.allclose(tr_path, E_final*(1-R_value**powers), rtol=1e-10)
assert np.allclose(trap_path, E_final*(1-T_value**powers), rtol=1e-10)

rise_ps = 1000.0
ramp = E_final/rise_ps
ramp_ring = ramp*tau
E_ramp = 0.0
for k in range(10):
    E_ramp = trap_field(E_ramp, step_ps, ramp*k*step_ps, ramp*(k+1)*step_ps)
assert abs(E_ramp-ramp*(rise_ps-tau)-ramp_ring*T_value**10) < 1e-9

# ---------- neglected effects, with rough material inputs ----------
mass, valleys, donor_eV = 0.4, 3, 0.07
v_sat, E_break, anisotropy = 2e7, 2.5, 1.2        # cm/s, MV/cm, ratio
hot, mobility_power = 450.0, 2.4
tau_m = mobility*1e-4*mass*pc.m_e/pc.e*1e12       # ps
inertia = np.array([[0, -1/tau], [1/tau_m, -1/tau_m]])
rates = np.linalg.eigvals(inertia)
identity = np.eye(2)
mid_map = np.linalg.solve(identity-best*step_ps/2*inertia,
                          identity+best*step_ps/2*inertia)
w_old, w_mid, w_new = bdf2_weights(best)
full_map = np.linalg.solve(w_new*identity-step_ps*inertia,
                           -w_mid*mid_map-w_old*identity)
R_inertia = np.max(np.abs(np.linalg.eigvals(full_map)))
R_from_formula = max(abs(complex(R_formula.subs(
    {g: best, z: complex(step_ps*r)}).evalf())) for r in rates)
assert abs(R_inertia-R_from_formula) < 1e-9
assert np.max(rates.real) < 0 and np.max(np.abs(rates.imag)) > 0
tau_hot = tau*(hot/temperature)**mobility_power
R_hot = amplification(-step_ps/tau_hot, best)
kT = pc.k*temperature
Nc = 2*valleys*(2*np.pi*mass*pc.m_e*kT/pc.h**2)**1.5*1e-6
mass_action = Nc/2*np.exp(-donor_eV*pc.e/kT)
ionized = (-mass_action+np.sqrt(mass_action**2+4*mass_action*donors))/2

# ---------- output ----------
print(f"special fraction g = {best:.6f}")
print(f"shared coefficient of h*J = {shared:.6f}")
print(f"largest |R| in scanned left half-plane = {largest:.6f}")
print(f"|R| at g=1.2, z=-3.99 = {outside_growth:.1f}")
print(f"limit of z*R at special g = {tail:.4f}")
print(f"R changes sign at z = {sign_change:.4f}")
print(f"lowest R on negative axis = {lowest.fun:.4f} at z = {lowest.x:.3f}")
print(f"error constant C: formula {C_best:.5f}, measured {C_measured:.5f}")
print(f"error constant C at g=0.5 = {error_function(0.5):.5f}")
print(f"device grid: {nodes} nodes, length {length:g} Debye lengths")
print(f"device drive j = {current:g}, lowest doping = {doping.min():.2f}")
print(f"device errors, 100/200/400 steps: "
      f"{errors[0]:.2e} {errors[1]:.2e} {errors[2]:.2e}")
print(f"measured order = {order:.3f}")
print(f"stage matrix difference, special g = {mismatch_best:.1e}")
print(f"stage matrix difference, g=0.5 = {mismatch_half:.3f}")
print(f"stiff contraction with reused matrix, g=0.5 = {contraction:.4f}")
print(f"BDF2 iterations in 10 steps, special g = {count_best}")
print(f"BDF2 iterations in 10 steps, g=0.5 = {count_half}")
print(f"relative permittivity (rough) = {eps_r}")
print(f"electron mobility (rough) = {mobility:g} cm2/Vs")
print(f"donor density = {donors:.1e} cm^-3")
print(f"current density = {J_on:g} A/cm2, time step = {step_ps:g} ps")
print(f"conductivity = {sigma:.4f} S/cm")
print(f"dielectric relaxation time = {tau:.4f} ps")
print(f"final field = {E_final:.3f} V/cm")
print(f"z = {z_device:.2f}")
print(f"trapezoidal factor = {T_value:.5f}")
print(f"TR-BDF2 factor R = {R_value:.5f}")
print(f"trapezoidal field, steps 1,2,10 = {trap_path[1]:.2f}, "
      f"{trap_path[2]:.2f}, {trap_path[10]:.2f} V/cm")
print(f"TR-BDF2 field, steps 1,2,10 = {tr_path[1]:.3f}, "
      f"{tr_path[2]:.3f}, {tr_path[10]:.3f} V/cm")
print(f"TR-BDF2 intermediate field, step 1 = {mid_path[0]:.2f} V/cm")
print(f"step at sign change of R = {-sign_change*tau:.2f} ps")
print(f"step at largest overshoot = {-lowest.x*tau:.2f} ps")
print(f"ramp rise time = {rise_ps:g} ps")
print(f"initial trapezoidal ringing scale on ramp = {ramp_ring:.4f} V/cm")
print(f"effective mass (rough) = {mass} electron masses")
print(f"momentum relaxation time = {tau_m:.4f} ps")
print(f"momentum/dielectric time ratio = {tau_m/tau:.3f}")
print(f"rates with inertia = {rates[0].real:.3f} +/- "
      f"{abs(rates[0].imag):.3f} i per ps")
print(f"|R| with inertia = {R_inertia:.5f}")
print(f"mobility law (rough): T^-{mobility_power}, hot case {hot:g} K")
print(f"dielectric time at {hot:g} K = {tau_hot:.3f} ps, R = {R_hot:.5f}")
print(f"mobility anisotropy (rough) = {100*(anisotropy-1):.0f} %")
print(f"saturation velocity (rough) = {v_sat:.1e} cm/s")
print(f"low-field drift/saturation velocity = {mobility*E_final/v_sat:.5f}")
print(f"donor depth (rough) = {donor_eV} eV, valleys = {valleys}")
print(f"unionized donor fraction = {100*(1-ionized/donors):.2f} %")
print(f"conduction-band density of states = {Nc:.2e} cm^-3")
print(f"degeneracy correction = {100*donors/(np.sqrt(8)*Nc):.4f} %")
print(f"breakdown field (rough) = {E_break} MV/cm")
print(f"final/breakdown field = {E_final/(E_break*1e6):.2e}")
print("all tests passed")
```

Printed output:

```
special fraction g = 0.585786
shared coefficient of h*J = 0.292893
largest |R| in scanned left half-plane = 1.000000
|R| at g=1.2, z=-3.99 = 187.8
limit of z*R at special g = 4.8284
R changes sign at z = -2.4142
lowest R on negative axis = -0.2071 at z = -8.243
error constant C: formula 0.04044, measured 0.04033
error constant C at g=0.5 = 0.04167
device grid: 41 nodes, length 10 Debye lengths
device drive j = 0.5, lowest doping = 0.50
device errors, 100/200/400 steps: 2.69e-06 6.71e-07 1.68e-07
measured order = 2.001
stage matrix difference, special g = 0.0e+00
stage matrix difference, g=0.5 = 2.758
stiff contraction with reused matrix, g=0.5 = 0.3333
BDF2 iterations in 10 steps, special g = 56
BDF2 iterations in 10 steps, g=0.5 = 118
relative permittivity (rough) = 9.7
electron mobility (rough) = 900 cm2/Vs
donor density = 1.0e+16 cm^-3
current density = 100 A/cm2, time step = 100 ps
conductivity = 1.4420 S/cm
dielectric relaxation time = 0.5956 ps
final field = 69.350 V/cm
z = -167.89
trapezoidal factor = -0.97646
TR-BDF2 factor R = -0.02723
trapezoidal field, steps 1,2,10 = 137.07, 3.23, 14.70 V/cm
TR-BDF2 field, steps 1,2,10 = 71.238, 69.299, 69.350 V/cm
TR-BDF2 intermediate field, step 1 = 135.94 V/cm
step at sign change of R = 1.44 ps
step at largest overshoot = 4.91 ps
ramp rise time = 1000 ps
initial trapezoidal ringing scale on ramp = 0.0413 V/cm
effective mass (rough) = 0.4 electron masses
momentum relaxation time = 0.2047 ps
momentum/dielectric time ratio = 0.344
rates with inertia = -2.443 +/- 1.495 i per ps
|R| with inertia = 0.01640
mobility law (rough): T^-2.4, hot case 450 K
dielectric time at 450 K = 1.576 ps, R = -0.06592
mobility anisotropy (rough) = 20 %
saturation velocity (rough) = 2.0e+07 cm/s
low-field drift/saturation velocity = 0.00312
donor depth (rough) = 0.07 eV, valleys = 3
unionized donor fraction = 1.53 %
conduction-band density of states = 1.90e+19 cm^-3
degeneracy correction = 0.0186 %
breakdown field (rough) = 2.5 MV/cm
final/breakdown field = 2.77e-05
all tests passed
```
